# Why Protonation of Nitrogen Eases Heterolytic Cleavage of the Silicon–Nitrogen Bond

Place a silyl cation, SiH₃⁺, 10.58 Å from a nitrogen fragment and ask how much work is needed to pull the two apart. If the fragment is the amide ion NH₂⁻, the leading interaction is that of two opposite unit charges:

$$
U_{\rm ion}=-\frac{e^2}{4\pi\varepsilon_0R}
=-\frac{14.40\ \mathrm{eV\,Å}}{10.58\ \mathrm{Å}}
=-1.36\ \mathrm{eV}.
$$

If the fragment is ammonia, its total charge is zero. Let its charges $q_i$ sit at positions $\mathbf r_i$, and let $\mathbf n$ be the unit vector from the fragment towards the cation. For $R\gg r_i$,

$$
\frac{1}{|R\mathbf n-\mathbf r_i|}\simeq\frac1R+\frac{\mathbf n\cdot\mathbf r_i}{R^2}.
$$

Multiplying by $q_i$ and summing removes the first term, because $\sum_i q_i=0$. What remains contains the dipole moment $\boldsymbol\mu=\sum_i q_i\mathbf r_i$:

$$
U_{\rm dip}\simeq\frac{e\,\mathbf n\cdot\boldsymbol\mu}{4\pi\varepsilon_0R^2}.
$$

The lone-pair side of ammonia is the negative end of its dipole. With that side facing the cation, $\mathbf n\cdot\boldsymbol\mu<0$ and the energy is negative. A Hartree–Fock (HF) calculation of the separated pair, in the small basis used below for the geometries, gives an attraction of 58.3 meV; that basis overestimates the dipole. The dipole formula with the measured moment of 1.47 D gives 39 meV. A unit charge in the potential of unperturbed ammonia, computed in the same basis, gives 57.0 meV, which the direct result exceeds by about 2%. The attraction to the amide ion is more than twenty times as large.

Acid makes this exchange at a silicon–nitrogen bond: it replaces a departing anion by a departing neutral molecule.

## Two ways to cut the same kind of bond

In heterolytic cleavage both bonding electrons go to one fragment, here nitrogen. For silylamine and its nitrogen-protonated cation the reactions are

$$
\mathrm{SiH_3NH_2\to SiH_3^+ + NH_2^-},
\qquad
\mathrm{SiH_3NH_3^+\to SiH_3^+ + NH_3}.
$$

Define $D$ as the energy of the separate, relaxed fragments minus that of the relaxed parent, so that a positive value is a cost:

$$
D_0=E(\mathrm{SiH_3^+})+E(\mathrm{NH_2^-})-E(\mathrm{SiH_3NH_2}),
$$

$$
D_+=E(\mathrm{SiH_3^+})+E(\mathrm{NH_3})-E(\mathrm{SiH_3NH_3^+}).
$$

These are electronic energies, including nuclear repulsion but no vibration or temperature. The geometries are HF, with the def2-SVP basis on Si, N and O and 6-31G on H. The energies are frozen-core second-order Møller–Plesset (MP2) values, with def2-SVP on Si and H and aug-cc-pVDZ on N and O. The diffuse functions on nitrogen matter for the anion; silicon and hydrogen have none. The basis is not converged to the digits shown below. The remaining basis error in the dissociation energies and in the proton affinity of silylamine was not computed.

In hartree, with 1 hartree equal to 27.211 eV,

$$
D_0=-290.33866-55.75283+346.51966=0.42817,
$$

$$
D_+=-290.33866-56.40197+346.86462=0.12399.
$$

Thus $D_0=11.65$ eV (1124 kJ/mol) and $D_+=3.37$ eV (326 kJ/mol). HF without correlation gives 11.92 and 3.21 eV, so correlation shifts each value by less than 0.3 eV, in opposite directions, and leaves the contrast intact.

## What the bond length shows

Protonation lengthens the Si–N bond from 1.724 to 1.922 Å in HF, by 0.198 Å or about 11%. An independent scan of the energy along the bond finds the same HF minima. Repeating the scan with MP2, in the same small basis as the geometries and with the internal shapes of the two groups held fixed, gives 1.731 and 1.926 Å, a lengthening of 0.195 Å.

The bond also becomes softer. Its MP2 force constant in the same scan falls from 484 to 230 N/m. The Mayer index, a measure of electron sharing that depends on the basis, falls from 1.00 to 0.56. The lengths, force constants and indices in this section all come from the one small basis, and their convergence with basis size has not been established; the contrast between the two molecules carries the meaning, not the last digits.

In the small-basis HF geometry the neutral molecule is nearly planar at nitrogen: its three bond angles there add up to 357.3°, against 360° for a plane. This shape is consistent with a nitrogen lone pair that partly overlaps with orbitals of the silyl group. Protonation ties that pair into a new N–H bond. Loss of the overlap may therefore contribute to the lengthening, but this contribution has not been isolated.

Length and force constant describe the bottom of the energy well, while $D$ compares the bottom with separated fragments. A longer bond alone would not establish a smaller $D$, so the two kinds of evidence must be computed separately. Here they point the same way.

## Where the energy difference comes from

Subtract the two definitions. The silyl cation appears in both and cancels:

$$
D_0-D_+=
\left[E(\mathrm{NH_2^-})-E(\mathrm{NH_3})\right]
-\left[E(\mathrm{SiH_3NH_2})-E(\mathrm{SiH_3NH_3^+})\right].
$$

Each bracket is an electronic proton affinity, $PA(B)=E(B)-E(BH^+)$, since a bare proton has no electronic energy. Hence

$$
D_0-D_+=PA(\mathrm{NH_2^-})-PA(\mathrm{SiH_3NH_2}).
$$

The values are 17.66 and 9.39 eV, and their difference, from unrounded energies, is 8.28 eV. The proton is held more strongly by the departing amide than by the intact amine. Its stabilizing effect grows as the bond breaks, and this lowers the cost of breaking it.

A simple electrostatic estimate gives a difference of similar size. Take the nitrogen fragment as it sits in each molecule, remove the silyl group, and put a unit positive charge at the silicon position. Its energy is −8.84 eV in the field of NH₂⁻ and −1.89 eV in that of NH₃. The difference, 6.95 eV, is 84% of the gap in $D$. With aug-cc-pVTZ on N and def2-TZVP on H the two energies become −8.78 and −1.86 eV, and their difference 6.92 eV. This is a comparison of sizes and not a decomposition of the bond energy: a point charge has no covalent bonding, electron repulsion or polarization, and each molecule was taken at its own bond length.

Heterolysis is also not the cheapest way to break neutral silylamine in the gas. Homolysis, which leaves the radicals SiH₃ and NH₂, costs 4.50 eV. For the cation the order is reversed: SiH₃⁺ + NH₃ costs 3.37 eV, while SiH₃ + NH₃⁺ costs 5.56 eV. Between these channels, the cheaper gas-phase cleavage therefore falls from 4.50 to 3.37 eV, much less than the heterolytic values alone suggest.

## Water repays much of the charge separation

A polar liquid stabilizes ions. To estimate this, put each molecule in a cavity surrounded by a conductor. If $\mathbf V$ is the molecular potential at the cavity surface and $A$ gives the potential produced there by surface charges $\mathbf q$, zero total potential requires

$$
A\mathbf q+\mathbf V=0,\qquad \mathbf q=-A^{-1}\mathbf V.
$$

The interaction energy is $\mathbf q\cdot\mathbf V$. Creating the surface charge costs $\tfrac12\mathbf q\cdot A\mathbf q=-\tfrac12\mathbf q\cdot\mathbf V$. Their sum is half the interaction energy. To pass from a conductor to a liquid of relative permittivity $\varepsilon$, multiply by $1-1/\varepsilon$. This factor is exact for a charge at the centre of a sphere and is used here as an approximation for the molecular cavities:

$$
G=\frac12\left(1-\frac1\varepsilon\right)\mathbf q\cdot\mathbf V.
$$

A charge $Q$ at the centre of a sphere of radius $a$ shows the content of the formula. In atomic units its surface potential is $Q/a$ and the induced charge is $-Q$, so $G=-(1-1/\varepsilon)Q^2/(2a)$. Because $Q$ is squared, the liquid lowers the energy of ions of either sign.

With $\varepsilon=78$, a rough room-temperature value for water, the cavity energies are −2.85 eV for SiH₃⁺, −3.46 eV for NH₂⁻, −0.10 eV for SiH₃NH₂, −2.81 eV for SiH₃NH₃⁺ and −0.16 eV for NH₃. The changes on cleavage are

$$
\Delta G_0=-2.85-3.46+0.10=-6.21\ \mathrm{eV},
$$

$$
\Delta G_+=-2.85-0.16+2.81=-0.20\ \mathrm{eV}.
$$

The neutral molecule creates two ions when it breaks, whereas the cation hands its charge to a fragment. Water therefore lowers $D_0$ to 5.45 eV but $D_+$ merely to 3.17 eV. The advantage of protonation shrinks from 8.28 to 2.27 eV. It survives in this model, but the gas-phase gap greatly overstates it. This advantage compares the two heterolytic channels only. Homolysis of the neutral molecule costs about 4.4 eV in the same water model, still less than 5.45 eV, and the cation's 3.17 eV lies only about 1.3 eV below it. These values depend on the cavity, whose atomic radii were scaled by 1.2. A smaller cavity would stabilize the separated ions more strongly and so lower $D_0$, and a larger one would do the opposite; the size of this effect was not computed.

## The order in which the proton arrives

A fair account must include the source of the proton. In the same water model,

$$
\mathrm{SiH_3NH_2+H_3O^+\to SiH_3NH_3^+ + H_2O}
$$

releases 1.40 eV. Cleavage then costs 3.17 eV, so the whole sequence costs $-1.40+3.17=1.77$ eV. The release is probably much too large: for ammonia in place of silylamine, the measured acidity of NH₄⁺ corresponds to a free energy of only about 0.6 eV. The numbers 1.40 and 1.77 eV therefore serve to compare the two routes and are not values for real water.

Suppose instead that the bond breaks first and the acid then protonates the amide. The reactants and final products are the same, so the total is again 1.77 eV. The intermediate states differ:

- Protonation first passes through SiH₃NH₃⁺, 1.40 eV below the start.
- Heterolytic cleavage first passes through SiH₃⁺ and NH₂⁻, 5.45 eV above the start.

For a given pair of end points, acid does not help by changing the total energy. Of these two routes, it opens the one that avoids the free amide ion.

This is still not an activation energy. A nucleophile such as water can bind to silicon while nitrogen leaves, so that no free SiH₃⁺ appears. If binding water to SiH₃⁺ releases an energy $B$, the two displacement reactions cost $D_0-B$ and $D_+-B$. With $B$ about 2.4 eV in the gas and 2.2 eV in the water model, each is cheaper than simple dissociation, and their difference is unchanged. The first, however, ends at SiH₃OH₂⁺ and NH₂⁻. The neutral molecule need not go there: if the attacking water passes a proton to nitrogen, the products are SiH₃OH and NH₃, and this reaction releases about 0.4 eV without any acid. The unchanged difference is therefore not a comparison of the actual hydrolysis routes, whose barriers are not computed here.

A simple rate law shows what else is needed. Let protonation be fast and reversible, with acid activity $h$ and constant $K$, so that a fraction $\theta=h/(h+K)$ of the sites is protonated. If neutral and protonated sites react with rate constants $k_0$ and $k_+$,

$$
k=(1-\theta)k_0+\theta k_+
=k_0+(k_+-k_0)\frac{h}{h+K}.
$$

Since the derivative of $h/(h+K)$ is $[(h+K)-h]/(h+K)^2$,

$$
\frac{dk}{dh}=\frac{(k_+-k_0)K}{(h+K)^2}.
$$

Acid accelerates cleavage in this model if $k_+>k_0$. The better leaving group supports that inequality but does not prove it. For $h\ll K$ the gain is proportional to $h$; for $h\gg K$ it saturates. The rate constants were held fixed here. If more acid also leaves less free water to attack silicon, $k_+$ itself can fall.

## From the molecule to silicon nitride

Silicon nitride is etched in hot phosphoric acid at roughly 430 K. Silylamine represents at best a terminal Si–NH₂ group at the surface. In the bulk solid, nitrogen bridges three silicon atoms, and the lattice resists its departure. A bridging nitrogen may also differ in basicity, which was not computed, and phosphoric acid contains proton donors weaker than H₃O⁺. These differences can change the 1.40 eV released on protonation by an amount not computed here, so the model does not predict an etch rate.

Some omissions can be sized. At 430 K and 1 mol/L, the ideal-gas translational entropy contributes $T\Delta S=0.52$ eV to both cleavages, lowering each free-energy cost and nearly cancelling from their difference. Rigid-rotor rotational entropy adds about 0.06 eV for the neutral molecule and 0.10 eV for the cation. The zero-point energy of the Si–N stretch, lost on cleavage and estimated by treating the two groups as rigid masses, is 0.055 eV in the neutral molecule and 0.037 eV in the cation. Five further vibrations also vanish on each cleavage and are not included, so these figures are not the full zero-point change. Halving the permittivity to 39 would weaken the 6.21 eV hydration term by about 0.08 eV. The larger uncertainty lies in the cavity itself, which has rough radii, no specific hydrogen bonds and no response of the solute to the liquid. Letting the HF density respond to the surface charge lowers $D_0$ and the advantage of protonation by about 0.1 eV and leaves $D_+$ nearly unchanged. The individual values computed for water are therefore estimates. The numerical output below lists the main computed values.

## Computed results

```
Si-N length SiH3NH2, HF relaxed: 1.724 angstrom
Si-N length SiH3NH2, HF scan: 1.724 angstrom
Si-N length SiH3NH2, MP2 rigid scan: 1.731 angstrom
Si-N force constant SiH3NH2, MP2: 484 N/m
Si-N Mayer index SiH3NH2, HF: 1.00 (no unit)
Si-N length SiH3NH3+, HF relaxed: 1.922 angstrom
Si-N length SiH3NH3+, HF scan: 1.922 angstrom
Si-N length SiH3NH3+, MP2 rigid scan: 1.926 angstrom
Si-N force constant SiH3NH3+, MP2: 230 N/m
Si-N Mayer index SiH3NH3+, HF: 0.56 (no unit)
Angle sum at N in SiH3NH2: 357.3 degree
Bond lengthening, HF: 0.198 angstrom
Bond lengthening, MP2: 0.195 angstrom
MP2 energy SiH3NH2: -346.51966 hartree
MP2 energy SiH3NH3+: -346.86462 hartree
MP2 energy SiH3+: -290.33866 hartree
MP2 energy NH2-: -55.75283 hartree
MP2 energy NH3: -56.40197 hartree
D0 neutral heterolysis, MP2: 11.65 eV
D+ cation heterolysis, MP2: 3.37 eV
D0 converted: 1124 kJ/mol
D+ converted: 326 kJ/mol
D0 - D+, MP2: 8.28 eV
D0, HF: 11.92 eV
D+, HF: 3.21 eV
PA of NH2-: 17.66 eV
PA of SiH3NH2: 9.39 eV
Homolysis of SiH3NH2: 4.50 eV
Cleavage of SiH3NH3+ to SiH3 + NH3+: 5.56 eV
Unit charge at Si site, field of NH2-: -8.84 eV
Unit charge at Si site, field of NH3: -1.89 eV
Difference of the two site energies: 6.95 eV
SiH3+/NH3 separation in far test: 10.58 angstrom
Far attraction, direct HF: -58.3 meV
Far attraction, charge in NH3 potential: -57.0 meV
Proton transfer from H3O+ to SiH3NH2, gas: -2.07 eV
Transfer plus D+, gas: 1.30 eV
Relative permittivity chosen for water: 78 (no unit)
Cavity energy SiH3NH2: -0.10 eV
Cavity energy SiH3NH3+: -2.81 eV
Cavity energy SiH3+: -2.85 eV
Cavity energy NH3: -0.16 eV
Cavity energy NH2-: -3.46 eV
Cavity energy H2O: -0.23 eV
Cavity energy H3O+: -3.61 eV
Surface charge around NH2-: 0.94 e
D0 in water model: 5.45 eV
D+ in water model: 3.17 eV
D0 - D+ in water model: 2.27 eV
Proton transfer in water model: -1.40 eV
Transfer plus D+ in water model: 1.77 eV
T*dS translation at 430 K, 1 mol/L: neutral 0.52 eV, cation 0.52 eV
Zero-point energy of Si-N stretch: neutral 0.055 eV, cation 0.037 eV
```
